# Superjunction On-Resistance: Pitch Scaling, Charge Imbalance and the On-State Pitch Floor: verification in Python

```python
"""Superjunction drift region: resistance, charge imbalance and pitch floor.

Results under test, for n and p pillars of equal width w and doping N:
  R = w V / (mu eps eta E0^2),  E0 = V/L = (A V)^(-1/6)
  fractional voltage loss = c1 |u| + u^2/4,  u = delta eta L / w
  on-state factor = 1/(1 - sqrt(w0/w)),  w0 = 2 Vj/(eta E0)
V breakdown voltage, L pillar length, mu electron mobility, eps permittivity,
eta peak lateral field / mean vertical field, A E^7 ionization rate
(taken as equal for electrons and holes, which in silicon it is not),
delta fractional deficit of p doping, c1 end-field coefficient,
Vj = built-in voltage - 2kT/q. R is per total area (n plus p pillars).
Internal units: micrometre, volt, second, coulomb.
x = 0 is the n-pillar centre, x = w the p-pillar centre;
y = 0 is the source end, y = L the drain end.
"""
import numpy as np
from mpmath import catalan
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

q = const.e
temperature = 300.0
thermal_voltage = const.k * temperature / q
relative_permittivity = 11.7
eps_over_q = relative_permittivity * const.epsilon_0 / q * 1e-6
ionization_cm = 1.8e-35                     # cm^-1 (V/cm)^-7
A = ionization_cm * 1e-4 * (1e4) ** 7       # um^-1 (V/um)^-7
intrinsic = 1e10 * 1e-12                    # um^-3
V_rated, width, eta = 650.0, 2.0, 0.5
end_factor = 8 * float(catalan) / np.pi**2


def mobility(doping):
    """Rough doping-dependent electron mobility, um^2/(V s)."""
    return 1e8 * (65 + 1335 / (1 + (doping * 1e12 / 1e17) ** 0.7))


def doping_from_field(lateral, w):
    return 2 * eps_over_q * lateral / w


def resistance(L, doping, mu):
    """Half of the area conducts; result in mOhm cm^2."""
    return 2 * L / (q * mu * doping) * 1e-5


# ---------- laterally averaged column ----------
nodes, weights = np.polynomial.legendre.leggauss(20)


def column_integral(V, L, slope=0.0):
    field = V / L + slope * L / 2 * nodes
    return A * L / 2 * np.sum(weights * field**7)


def column_length(V, slope=0.0):
    guess = V * (A * V) ** (1 / 6)
    return brentq(lambda L: column_integral(V, L, slope) - 1,
                  0.8 * guess, 1.4 * guess, xtol=1e-11)


E0 = (A * V_rated) ** (-1 / 6)
L0 = column_length(V_rated)
lateral = eta * E0
N0 = doping_from_field(lateral, width)
mu0 = mobility(N0)
R0 = resistance(L0, N0, mu0)


def ideal_law(w, V):
    field = (A * V) ** (-1 / 6)
    return w * V / (mu0 * q * eps_over_q * eta * field**2) * 1e-5


for w_test, V_test in [(2, 650), (4, 650), (2, 1300), (5, 300)]:
    L_test = column_length(V_test)
    N_test = doping_from_field(eta * V_test / L_test, w_test)
    R_test = resistance(L_test, N_test, mu0)
    assert abs(R_test / ideal_law(w_test, V_test) - 1) < 1e-7
L_double = column_length(2 * V_rated)
N_double = doping_from_field(eta * 2 * V_rated / L_double, width)
voltage_ratio = resistance(L_double, N_double, mu0) / R0

# Conventional one-sided drift layer with a triangular field.
E_conv = (4 / (A * V_rated)) ** (1 / 6)
L_conv = 2 * V_rated / E_conv
conv_integral = A * L_conv / 2 * np.sum(
    weights * (E_conv * (1 + nodes) / 2) ** 7)
assert abs(conv_integral - 1) < 1e-9
N_conv = eps_over_q * E_conv / L_conv
R_conv = L_conv / (q * mu0 * N_conv) * 1e-5

# Quadratic loss and quadratic resistance penalty, by root finding.
u_test = 0.1
slope_test = u_test * E0 / L0
V_tilted = brentq(lambda V: column_integral(V, L0, slope_test) - 1,
                  0.8 * V_rated, 1.1 * V_rated, xtol=1e-10)
voltage_coefficient = (1 - V_tilted / V_rated) / u_test**2
L_tilted = column_length(V_rated, slope_test)
resistance_coefficient = (L_tilted / L0 - 1) / u_test**2
assert abs(voltage_coefficient / (1 / 4) - 1) < 0.02
assert abs(resistance_coefficient / (7 / 24) - 1) < 0.03

# ---------- two-dimensional field ----------
odd = np.arange(1, 40, 2)
signs = (-1.0) ** ((odd - 1) // 2)


def gradient(x, y, V, L, w, lat, slope):
    """Potential gradient; valid for L well above w."""
    k = odd * np.pi / w
    amplitude = 8 * lat * signs / (np.pi * odd) ** 2
    phase = np.outer(x, k)
    near, far = np.exp(-k * y), np.exp(-k * (L - y))
    triangle = lat * (1 - np.abs(2 * x / w - 1))
    gx = -triangle + np.sin(phase) @ (amplitude * (near + far))
    gy = V / L + slope * (L / 2 - y)
    gy = gy + np.cos(phase) @ (amplitude * (near - far))
    return gx, gy


def finite_difference_fields(ratio, delta):
    """Poisson equation on a cell with w = 1, L = 5, E0 = 1."""
    n, height = 40, 5.0
    h, ny = 1 / n, 200
    tx = diags([np.ones(n), -2 * np.ones(n + 1), np.ones(n)],
               [-1, 0, 1]).tolil()
    tx[0, 1] = 2
    tx[n, n - 1] = 2
    ty = diags([np.ones(ny - 2), -2 * np.ones(ny - 1),
                np.ones(ny - 2)], [-1, 0, 1])
    lap = kron(tx, identity(ny - 1)) + kron(identity(n + 1), ty)
    charge = np.full(n + 1, -2 * ratio * (1 - delta))
    charge[: n // 2] = 2 * ratio
    charge[n // 2] = ratio * delta
    rhs = -np.repeat(charge[:, None], ny - 1, axis=1) * h**2
    rhs[:, -1] -= height
    phi = spsolve(lap.tocsc(), rhs.ravel()).reshape(n + 1, ny - 1)
    source = (4 * phi[0, 0] - phi[0, 1]) / (2 * h)
    drain = (3 * height - 4 * phi[0, -1] + phi[0, -2]) / (2 * h)
    j, m = n // 2, ny // 2 - 1
    side = (3 * phi[j, m] - 4 * phi[j - 1, m] + phi[j - 2, m]) / (2 * h)
    return source, drain, side


fd_delta = 0.1
fd_source, fd_drain, fd_side = finite_difference_fields(eta, fd_delta)
fd_lateral = eta * (1 - fd_delta / 2)
fd_tilt = eta * fd_delta * 5 / 2
source_formula = 1 + fd_tilt + end_factor * fd_lateral
drain_formula = 1 - fd_tilt - end_factor * fd_lateral
assert abs(fd_source - source_formula) < 5e-3
assert abs(fd_drain - drain_formula) < 5e-3
assert abs(fd_side + fd_lateral) < 5e-3
series_source = gradient(np.array([0.0]), 0.0, 5.0, 5.0, 1.0,
                         fd_lateral, eta * fd_delta)[1][0]
assert abs(series_source - fd_source) < 5e-3


def path_integrals(V, L, w, lat, slope, steps=400):
    """Ionization integrals on field lines; the last is the n centre."""
    x = w * (1 - np.concatenate(([0.0], np.logspace(-6, 0, 36))))
    total = np.zeros_like(x)
    h = L / steps
    for i in range(steps):
        gx, gy = gradient(x, i * h, V, L, w, lat, slope)
        middle = x + h / 2 * gx / gy
        gx, gy = gradient(middle, (i + 0.5) * h, V, L, w, lat, slope)
        total += h * A * (gx**2 + gy**2) ** 4 / gy
        x = np.clip(x + h * gx / gy, 0, w)
    return total


def breakdown_2d(lat, slope):
    def excess(V):
        return path_integrals(V, L0, width, lat, slope).max() - 1
    return brentq(excess, 0.75 * V_rated, 1.05 * V_rated, xtol=1e-5)


V_2d = breakdown_2d(lateral, 0.0)
all_paths = path_integrals(V_2d, L0, width, lateral, 0.0)
assert all_paths.max() < 1.002 * all_paths[-1]
y_mid = (np.arange(4000) + 0.5) * L0 / 4000
centre = np.array([0.0])
centre_field = np.array([
    gradient(centre, y, V_2d, L0, width, lateral, 0.0)[1][0]
    for y in y_mid])
c1 = np.sum(centre_field**6 * (0.5 - y_mid / L0)) / np.sum(centre_field**6)
u_small = 0.02
V_small = breakdown_2d(lateral, u_small * V_2d / L0**2)
small_loss = 1 - V_small / V_2d
assert abs(small_loss / (c1 * u_small + u_small**2 / 4) - 1) < 0.05

imbalance_rows = []
for delta in (0.02, 0.05, 0.07):
    slope = delta * lateral / width
    u = slope * L0**2 / V_2d
    loss = 1 - breakdown_2d(lateral * (1 - delta / 2), slope) / V_2d
    predicted = c1 * u + u**2 / 4
    assert abs(loss / predicted - 1) < 0.10
    imbalance_rows.append((delta, u, u**2 / 4, predicted, loss))
crossover = 4 * c1 * width * V_2d / (lateral * L0**2)

# Other lateral fields at the same voltage, with end fields included.
ratio_rows = []
for ratio in (0.25, 0.5, 1.0):
    def length_excess(L):
        lat = ratio * V_rated / L
        return path_integrals(V_rated, L, width, lat, 0.0).max() - 1
    L_ratio = brentq(length_excess, 0.95 * L0, 1.6 * L0, xtol=1e-5)
    N_ratio = doping_from_field(ratio * V_rated / L_ratio, width)
    ratio_rows.append((ratio, L_ratio, resistance(L_ratio, N_ratio, mu0)))


# ---------- on-state depletion ----------
def junction_voltage(doping):
    built_in = 2 * thermal_voltage * np.arcsinh(doping / (2 * intrinsic))
    return built_in - 2 * thermal_voltage


def conducting_width(doping, w, points=1500):
    """Electron sheet density / doping from Poisson-Boltzmann."""
    h = w / 2 / points
    phi = np.full(points, thermal_voltage
                  * np.arcsinh(doping / (2 * intrinsic)))
    for _ in range(200):
        left = np.concatenate(([0.0], phi[:-1]))
        right = np.concatenate((phi[1:], [phi[-2]]))
        scaled = phi / thermal_voltage
        source = (2 * intrinsic * np.sinh(scaled) - doping) / eps_over_q
        slope = 2 * intrinsic * np.cosh(scaled)
        slope = slope / (thermal_voltage * eps_over_q)
        residual = left - 2 * phi + right - h**2 * source
        band = np.ones((3, points))
        band[1] = -2 - h**2 * slope
        band[2, -2] = 2.0
        step = solve_banded((1, 1), band, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann iteration did not converge")
    electrons = intrinsic * np.exp(phi / thermal_voltage)
    integral = h * (np.sum(electrons) - electrons[-1] / 2 + intrinsic / 2)
    return 2 * integral / doping


def depletion_width_left(doping, w):
    depth = np.sqrt(eps_over_q * junction_voltage(doping) / doping)
    return w - 2 * depth


Vj0 = junction_voltage(N0)
floor_ref = 2 * Vj0 / lateral
on_factor = 1 / (1 - np.sqrt(floor_ref / width))
open_ref = conducting_width(N0, width)
assert abs(open_ref / depletion_width_left(N0, width) - 1) < 0.01
assert abs(width / open_ref / on_factor - 1) < 0.01

w_best = 0.3
for _ in range(60):
    N_best = doping_from_field(lateral, w_best)
    w_best = 2.25 * 2 * junction_voltage(N_best) / lateral
N_best = doping_from_field(lateral, w_best)
Vj_best = junction_voltage(N_best)
floor_best = 2 * Vj_best / lateral
R_best = 6.75 * floor_best / width * R0
open_best = conducting_width(N_best, w_best)
assert abs(open_best / depletion_width_left(N_best, w_best) - 1) < 0.02


def numerical_resistance(log_w):
    w = np.exp(log_w)
    doping = doping_from_field(lateral, w)
    return resistance(L0, doping, mu0) * w / conducting_width(doping, w)


search = minimize_scalar(numerical_resistance, method="bounded",
                         bounds=(np.log(0.15), np.log(1.2)),
                         options={"xatol": 1e-4})
w_numeric, R_numeric = np.exp(search.x), search.fun
assert abs(w_numeric / w_best - 1) < 0.12
assert abs(R_numeric / R_best - 1) < 0.03

# Pinch-off pitch solved with the built-in voltage of its own doping.
w_pinch = brentq(lambda w: depletion_width_left(
    doping_from_field(lateral, w), w), 0.03, 1.0)
saturation = lateral * w_best / 2 - Vj_best
drain_bias = 1.0
w_biased = brentq(lambda w: w - 2 * (junction_voltage(
    doping_from_field(lateral, w)) + drain_bias) / lateral, 0.03, 3.0)
tolerance_ref = np.sqrt(0.2) * width / (eta * L0)
tolerance_best = np.sqrt(0.2) * w_best / (eta * L0)

# ---------- sizes of other neglected effects ----------
mu_best = mobility(N_best)
hot_factor = (400 / 300) ** 2.3
peak_field = V_2d / L0 + end_factor * lateral
gap, tunnel_mass, band_density = 1.12, 0.2, 2.8e19
tunnel_exponent = (4 * np.sqrt(2 * tunnel_mass * const.m_e)
                   * (gap * q) ** 1.5
                   / (3 * q * const.hbar * peak_field * 1e6))

print(f"Input: voltage {V_rated:.0f} V, pillar width {width:.1f} um")
print(f"Input: eta {eta:.2f}, temperature {temperature:.0f} K")
print(f"Input: relative permittivity {relative_permittivity:.1f}")
print(f"Input: A {ionization_cm:.1e} cm^-1 (V/cm)^-7")
print(f"Input: intrinsic density {intrinsic*1e12:.1e} cm^-3")
print(f"Mean vertical field E0: {E0/100:.4f} MV/cm")
print(f"Peak lateral field: {lateral/100:.4f} MV/cm")
print(f"Pillar length: {L0:.2f} um; doping: {N0*1e12:.3e} cm^-3")
print(f"Electron mobility: {mu0/1e8:.0f} cm2/Vs")
print(f"Ideal superjunction resistance: {R0:.3f} mOhm cm2")
print(f"Resistance ratio on doubling V: {voltage_ratio:.3f}")
print(f"Conventional layer: {L_conv:.2f} um, {R_conv:.2f} mOhm cm2")
print(f"Conventional / superjunction: {R_conv/R0:.2f}")
print(f"End-field factor 8G/pi^2: {end_factor:.4f}")
print(f"Largest eta for depleted ends: {1/end_factor:.3f}")
print(f"Poisson test, eta {eta:.2f}, delta {fd_delta:.2f}, L/w 5:")
print(f" source field/E0 numeric {fd_source:.4f},"
      f" formula {source_formula:.4f}")
print(f" drain field/E0 numeric {fd_drain:.4f},"
      f" formula {drain_formula:.4f}")
print(f"Averaged column, test tilt u: {u_test:.2f}")
print(f" voltage-loss coefficient: {voltage_coefficient:.4f} (1/4)")
print(f" resistance coefficient: {resistance_coefficient:.4f}"
      f" (7/24 = {7/24:.4f})")
print(f"Breakdown with end fields: {V_2d:.1f} V")
print(f"Linear coefficient c1: {c1:.4f}")
print(f"Linear = quadratic loss at delta: {100*crossover:.2f} %")
print("delta %, u, quadratic %, linear+quadratic %, 2D loss %:")
for d, u, quad, pred, loss in imbalance_rows:
    print(f" {100*d:.0f}, {u:.3f}, {100*quad:.2f},"
          f" {100*pred:.2f}, {100*loss:.2f}")
print("With end fields: eta, length um, resistance mOhm cm2:")
for ratio, length, value in ratio_rows:
    print(f" {ratio:.2f}, {length:.2f}, {value:.3f}")
print(f"Junction voltage Vj at w = {width:.1f} um: {Vj0:.4f} V")
print(f"Reference w0: {floor_ref:.4f} um; on factor: {on_factor:.4f}")
print(f"On factor from Poisson-Boltzmann: {width/open_ref:.4f}")
print(f"Reference on-state resistance: {R0*on_factor:.3f} mOhm cm2")
print(f"Pinch-off pitch, zero drain bias: {2*w_pinch:.4f} um")
print(f"Pinch-off pitch, {drain_bias:.0f} V drain bias:"
      f" {2*w_biased:.4f} um")
print(f"Vj at best width: {Vj_best:.4f} V; w0: {floor_best:.4f} um")
print(f"Best pitch formula: {2*w_best:.4f} um,"
      f" numeric: {2*w_numeric:.4f} um")
print(f"Least resistance formula: {R_best:.4f},"
      f" numeric: {R_numeric:.4f} mOhm cm2")
print(f"Doping at best pitch: {N_best*1e12:.3e} cm^-3")
print(f"Saturation drain voltage at best pitch: {saturation:.3f} V")
print(f"Delta for 5 % quadratic loss, w {width:.1f} um:"
      f" {100*tolerance_ref:.2f} %")
print(f"Delta for 5 % quadratic loss, best pitch:"
      f" {100*tolerance_best:.2f} %")
print(f"Mobility at best-pitch doping: {mu_best/1e8:.0f} cm2/Vs")
print(f"Resistance with it at unchanged pitch: {R_best*mu0/mu_best:.4f} mOhm cm2")
print(f"Resistance factor at 400 K from mobility: {hot_factor:.2f}")
print(f"Peak end field: {peak_field/100:.4f} MV/cm")
print(f"Tunnelling exponent there: {tunnel_exponent:.0f}"
      f" (gap {gap:.2f} eV, mass {tunnel_mass:.1f} m0)")
print(f"Best doping / band density: {N_best*1e12/band_density:.2e}")
print("checks complete")
```

Output:

```
Input: voltage 650 V, pillar width 2.0 um
Input: eta 0.50, temperature 300 K
Input: relative permittivity 11.7
Input: A 1.8e-35 cm^-1 (V/cm)^-7
Input: intrinsic density 1.0e+10 cm^-3
Mean vertical field E0: 0.2099 MV/cm
Peak lateral field: 0.1049 MV/cm
Pillar length: 30.97 um; doping: 6.785e+15 cm^-3
Electron mobility: 1224 cm2/Vs
Ideal superjunction resistance: 4.656 mOhm cm2
Resistance ratio on doubling V: 2.520
Conventional layer: 49.16 um, 72.10 mOhm cm2
Conventional / superjunction: 15.49
End-field factor 8G/pi^2: 0.7425
Largest eta for depleted ends: 1.347
Poisson test, eta 0.50, delta 0.10, L/w 5:
 source field/E0 numeric 1.4772, formula 1.4777
 drain field/E0 numeric 0.5228, formula 0.5223
Averaged column, test tilt u: 0.10
 voltage-loss coefficient: 0.2494 (1/4)
 resistance coefficient: 0.2937 (7/24 = 0.2917)
Breakdown with end fields: 643.4 V
Linear coefficient c1: 0.0523
Linear = quadratic loss at delta: 2.67 %
delta %, u, quadratic %, linear+quadratic %, 2D loss %:
 2, 0.156, 0.61, 1.43, 1.40
 5, 0.391, 3.82, 5.87, 5.62
 7, 0.548, 7.49, 10.36, 9.60
With end fields: eta, length um, resistance mOhm cm2:
 0.25, 31.06, 9.363
 0.50, 31.33, 4.764
 1.00, 32.63, 2.584
Junction voltage Vj at w = 2.0 um: 0.6426 V
Reference w0: 0.1225 um; on factor: 1.3288
On factor from Poisson-Boltzmann: 1.3288
Reference on-state resistance: 6.187 mOhm cm2
Pinch-off pitch, zero drain bias: 0.2962 um
Pinch-off pitch, 1 V drain bias: 0.6616 um
Vj at best width: 0.7379 V; w0: 0.1406 um
Best pitch formula: 0.6328 um, numeric: 0.6600 um
Least resistance formula: 2.2098, numeric: 2.2061 mOhm cm2
Doping at best pitch: 4.289e+16 cm^-3
Saturation drain voltage at best pitch: 0.922 V
Delta for 5 % quadratic loss, w 2.0 um: 5.78 %
Delta for 5 % quadratic loss, best pitch: 0.91 %
Mobility at best-pitch doping: 925 cm2/Vs
Resistance with it at unchanged pitch: 2.9246 mOhm cm2
Resistance factor at 400 K from mobility: 1.94
Peak end field: 0.2857 MV/cm
Tunnelling exponent there: 127 (gap 1.12 eV, mass 0.2 m0)
Best doping / band density: 1.53e-03
checks complete
```
